\section*{Office hours: the thermopower sawtooth and two charging energies}

\textbf{Lecturer.} Our system is a silicon MOS dot between a left and a right lead, with $E_C=5$ meV at $T=4$ K. We model it as a metallic island, which means an assumed level spacing far below $k_BT$. Tunnelling is sequential, with energy-independent junction conductances $G_L$ and $G_R$. Let $e>0$, so that an electron carries $-e$. Energies are counted from the common electrochemical potential at equilibrium. With $N$ electrons on the dot and a gate charge of $n$ electrons,
\begin{equation}
U(N)=E_C\,(N-n)^2,\qquad E_C=\frac{e^2}{2C}.
\label{eq:U}
\end{equation}
The addition energy is $\Delta_N=U(N+1)-U(N)$, and $\Delta$ denotes the one nearest to zero. The thermopower is $S=-(V_L-V_R)/(T_L-T_R)$ at zero current, to first order in the temperature difference.

\subsection*{A wrong attempt}

\textbf{Lecturer.} The argument you brought is wrong, and its result is wrong. Put it on the board, so that we can find the line.

\textbf{Student.} I start from the metallic-island formula
\begin{equation}
S=-\frac{\Delta}{2eT}.
\label{eq:S}
\end{equation}
Each further electron costs one more charging energy, so
\begin{equation}
\Delta_{N+1}-\Delta_N=E_C \qquad\text{(wrong)}.
\label{eq:slip}
\end{equation}
The nearest addition energy then lies within half a spacing of zero, $|\Delta|\le E_C/2$. Hence the sawtooth runs between plus and minus
\begin{equation}
S_{\text{wrong}}=\frac{E_C}{4eT},
\label{eq:wrong}
\end{equation}
which is 0.312 mV/K for our dot. I see nothing wrong with it.

\subsection*{The symptom}

\textbf{Lecturer.} Draw it against the gate charge. How fast does $S$ rise along a tooth?

\textbf{Student.} From \eqref{eq:U}, at fixed $N$,
\begin{equation}
\Delta_N=2E_C\left(N+\tfrac12-n\right),
\label{eq:ladder}
\end{equation}
so \eqref{eq:S} gives $dS/dn=E_C/(eT)$.

\textbf{Lecturer.} And how far does your tooth rise before it drops?

\textbf{Student.} From $-S_{\text{wrong}}$ to $+S_{\text{wrong}}$, which is $E_C/(2eT)$. Dividing by the slope, the tooth is half an electron long in $n$.

\textbf{Lecturer.} What period does \eqref{eq:U} demand?

\textbf{Student.} Raising $N$ and $n$ together by one leaves $U$ unchanged, so the period is one whole electron. My teeth come twice too often. Could the slope be the culprit, rather than the height?

\textbf{Lecturer.} Suppose you keep \eqref{eq:slip} and change the factor in \eqref{eq:S}. Height and slope then scale together, and the length stays at half an electron. No prefactor of $S$ can cure this symptom, so the fault lies in the ladder of addition energies.

\subsection*{The faulty line}

\textbf{Student.} That leaves \eqref{eq:slip}. But I can define the charging energy as $e^2/C$, and then the spacing is the charging energy.

\textbf{Lecturer.} You can, under another symbol. Let $E_C'=e^2/C$. The spacing is $E_C'$, the bound is $|\Delta|\le E_C'/2$, and the amplitude is $E_C'/(4eT)$. What is $E_C'$ for this dot?

\textbf{Student.} Since $E_C=e^2/2C$ is 5 meV, $E_C'$ is 10.0 meV. I used the spacing rule of one convention and the number of the other.

\textbf{Lecturer.} That is the slip. Subtracting neighbouring terms of \eqref{eq:ladder} gives the line that replaces \eqref{eq:slip}:
\begin{equation}
\Delta_{N+1}-\Delta_N=2E_C=\frac{e^2}{C}.
\label{eq:spacing}
\end{equation}

\subsection*{The mended derivation}

\textbf{Student.} I also distrust the 2 in \eqref{eq:S}. An electron that enters the dot must pay $\Delta$. Why does it not carry $\Delta$?

\textbf{Lecturer.} Let us derive it. Near a degeneracy, keep the charge states $N$ and $N+1$, with probabilities $p_N$ and $p_{N+1}$. An electron that leaves lead $l$ at energy $\varepsilon$ lands in a dot state at $\varepsilon-\Delta$, measured from the dot's own Fermi level. With Fermi functions $f_l$ for the lead and $f_d$ for the dot, the rates in and out are
\begin{align}
\Gamma_l^{+}&=\frac{G_l}{e^2}\int d\varepsilon\, f_l(\varepsilon)\,[1-f_d(\varepsilon-\Delta)],\\
\Gamma_l^{-}&=\frac{G_l}{e^2}\int d\varepsilon\, f_d(\varepsilon-\Delta)\,[1-f_l(\varepsilon)].
\end{align}
The net electron flow from lead $l$ into the dot is $J_l=p_N\Gamma_l^+-p_{N+1}\Gamma_l^-$. At equilibrium $p_{N+1}/p_N=e^{-\Delta/k_BT}$, and the two integrands cancel at each energy.

\textbf{Student.} Now heat one lead. But what temperature does the dot take?

\textbf{Lecturer.} Leave it free. Let the leads have $T+\delta T_l$ and $\mu_l=-eV_l$, and the dot $T+\delta T_d$. Because $f/(1-f)$ is an exponential, the ratio of the two integrands is easy to expand. To first order,
\begin{equation}
J_l=\frac{G_l\,p_N}{e^2k_BT}\int d\varepsilon\; w(\varepsilon)\left[\mu_l+\frac{\varepsilon\,\delta T_l}{T}-\frac{(\varepsilon-\Delta)\,\delta T_d}{T}-\xi\right],
\label{eq:J}
\end{equation}
where $w(\varepsilon)=f(\varepsilon)[1-f(\varepsilon-\Delta)]$ is taken at equilibrium. The constant $\xi$ collects the change of $p_{N+1}/p_N$ and any shift of $\Delta$ under bias. It is the same for both leads.

\textbf{Student.} So I need the mean energy under the weight $w$.

\textbf{Lecturer.} Put $\varepsilon=\Delta/2+x$:
\begin{equation}
w=\frac{1}{\left(e^{(\Delta/2+x)/k_BT}+1\right)\left(e^{(\Delta/2-x)/k_BT}+1\right)}.
\label{eq:w}
\end{equation}
This is even in $x$, so the mean energy is $\Delta/2$. That answers your objection: the electron may enter at less than $\Delta$ by filling a thermally emptied state below the dot's Fermi level. The lead supplies $\Delta/2$ on average, and the dot's thermal excitations supply the other half.

\textbf{Student.} Then \eqref{eq:J} becomes
\begin{equation}
J_l\propto \mu_l+\frac{\Delta}{2T}\,\delta T_l+\frac{\Delta}{2T}\,\delta T_d-\xi .
\end{equation}
At zero current both $J_L$ and $J_R$ vanish. When I subtract the two conditions, the dot temperature and $\xi$ drop out:
\begin{equation}
\mu_L-\mu_R=-\frac{\Delta}{2T}\,(T_L-T_R).
\end{equation}
With $\mu_l=-eV_l$ this is $S=-\Delta/(2eT)$, so \eqref{eq:S} stands.

\textbf{Lecturer.} Now use the correct ladder.

\textbf{Student.} The spacing is $2E_C$, so the nearest addition energy obeys $|\Delta|\le E_C$. For $k_BT\ll E_C$ the sawtooth runs between plus and minus
\begin{equation}
S_0=\frac{E_C}{2eT}=\frac{e}{4CT}.
\label{eq:right}
\end{equation}
Its total rise is $E_C/(eT)$. Divided by the slope, that makes each tooth one electron long, and the symptom is gone.

\subsection*{A coincidence to watch}

\textbf{Student.} One more objection. Take a dot with a single discrete level at $\Delta$. An electron can then enter at $\varepsilon=\Delta$ and at no other energy. Doesn't that change the slope?

\textbf{Lecturer.} It does. The rates in and out are proportional to $f_l(\Delta)$ and $1-f_l(\Delta)$, and zero current requires $f_L(\Delta)=f_R(\Delta)$. Equal Fermi functions mean equal $(\Delta-\mu_l)/T_l$, so to first order
\begin{equation}
\mu_L-\mu_R=-\frac{\Delta}{T}\,(T_L-T_R),\qquad S=-\frac{\Delta}{eT}.
\label{eq:single}
\end{equation}
The slope against $\Delta$ is twice that of the metallic island.

\textbf{Student.} Then my bound $|\Delta|\le E_C/2$, put into \eqref{eq:single}, gives $E_C/(2eT)$. That is the right amplitude!

\textbf{Lecturer.} It is the right number from two errors that cancel: a ladder with half the spacing, and a single-level formula applied to a metallic island. The gate axis exposes it again, because the teeth are still half an electron long.

\subsection*{The size of the error}

\textbf{Student.} So for our dot \eqref{eq:right} gives 0.625 mV/K, where I had 0.312 mV/K. I lost 0.312 mV/K, half of the amplitude. But the formula wants $k_BT\ll E_C$. Is 4 K cold enough?

\textbf{Lecturer.} Here $k_BT$ is 0.345 meV, less than a tenth of $E_C$. Let us compute what that does to the tips of the teeth. Near $n=0$ the ground state is $N=0$, and two transitions compete: adding an electron and removing one. They cost
\begin{equation}
D_\pm=E_C\,(1\mp 2n).
\end{equation}
In the steady state each transition has $J_L=-J_R$ separately, which eliminates its own $\xi$. Its current is then proportional to its equilibrium rate, and integrating \eqref{eq:w} gives the weight
\begin{equation}
W_\pm=\frac{D_\pm}{e^{D_\pm/k_BT}-1}.
\end{equation}
Adding an electron has addition energy $D_+$, and removing one has $-D_-$. Setting the summed current to zero yields
\begin{equation}
S=-\frac{1}{2eT}\,\frac{W_+D_+-W_-D_-}{W_++W_-}.
\label{eq:round}
\end{equation}

\textbf{Student.} At $n=0$ the two terms cancel and $S=0$. At fixed $0<n<\tfrac12$, lowering $T$ makes $W_-/W_+$ vanish, and the straight tooth returns. So the vertical drop becomes a steep but continuous passage through zero.

\textbf{Lecturer.} And the tips are blunted. The largest $|S|$ from \eqref{eq:round} sits at $n=0.073$ and its mirror image. It amounts to 0.510 mV/K, which is 18\% below $S_0$.

\textbf{Student.} Then could the blunting excuse my answer?

\textbf{Lecturer.} No. Your value lies below even the blunted peak. The slip halves the ideal amplitude at any temperature, whereas the blunting disappears as $k_BT/E_C\to0$.

\textbf{Student.} And if I had measured an amplitude and solved \eqref{eq:wrong} for the charging energy?

\textbf{Lecturer.} From an ideal amplitude $S_0$ you would get $4eTS_0=2E_C$. That is 10.0 meV, the value of $e^2/C$, reported under the name of $e^2/2C$. Write the spacing as $e^2/C$ first, and introduce $E_C$ afterwards.